**Gaussian fluctuations about the Hartree saddle: two-site model and H₃⁺**

The program tests $\Omega\simeq\Omega_H-\frac12\sum_iw_{ii}n_i+\frac1{2\beta}\sum_n\mathrm{Tr}\ln[1-w\chi_0(i\omega_n)]$, where $w$ is the interaction, $n_i$ the Hartree density, $\chi_0$ the Hartree density response, $\beta$ the inverse temperature and $\omega_n$ the bosonic Matsubara frequencies. For a two-site model it asserts the field identity, the stationarity of the saddle, the response kernel at a nonzero frequency and the split of the first-order term into self-interaction and exchange. It also asserts, on sampled random fields, that the fermion trace is largest in modulus at the saddle. Diagonalization with up to 48 flavours shows a remainder that falls by a factor 2.003 when the number of flavours doubles from 24 to 48. For H₃⁺ in cc-pVDZ, frequency integrals over the complete orbital-pair space are asserted to agree with the zero-point sum and with the second-order ring formula. In cc-pVTZ the ring correlation is −0.0773 hartree, and the total energy lies 0.0060 hartree above full diagonalization in the same basis.

## Verification by program

```python
"""
Result under test: with a Hubbard-Stratonovich field, Gaussian fluctuations about
the Hartree saddle give
  Omega = Omega_Hartree - (1/2) sum_i w_ii n_i
          + (1/(2 beta)) sum_n Tr ln[1 - w chi0(i omega_n)],
whose first-order part is exchange and whose higher orders are ring correlation.
w: interaction, n: density, chi0: Hartree density response (negative),
beta: inverse temperature, omega_n: bosonic Matsubara frequencies.
Part A: two-site model with M flavours and w = v/M (energies in units of hopping t);
the formula must hold up to a remainder of order 1/M.
Part B: H3+ at zero temperature (hartree atomic units).
"""
import numpy as np
from math import comb, lgamma, log
from scipy.linalg import expm, eigh
from scipy.special import logsumexp
from scipy.constants import physical_constants
from pyscf import gto, scf

# ---------------- Part A: two-site model ----------------
t, bias, beta, mu = 1.0, 0.6, 2.0, 0.9
v = np.array([[2.0, 0.8], [0.8, 1.6]])
h = np.array([[bias / 2, -t], [-t, -bias / 2]])


def free_state(u):
    """Levels, orbitals, occupations and grand potential of h + u - mu."""
    e, c = np.linalg.eigh(h + np.diag(u) - mu * np.eye(2))
    f = 1 / (np.exp(beta * e) + 1)
    return e, c, f, -np.sum(np.log1p(np.exp(-beta * e))) / beta


density = np.array([0.5, 0.5])
for _ in range(1000):
    e, c, f, omega_free = free_state(v @ density)
    new = (c**2) @ f
    change = np.max(abs(new - density))
    density = 0.6 * density + 0.4 * new
    if change < 1e-14:
        break
assert change < 1e-12
u_h = v @ density
e, c, f, omega_free = free_state(u_h)
omega_hartree = omega_free - 0.5 * density @ v @ density
rho = (c * f) @ c.T

# Field identity on one time slice, by two-dimensional Gauss-Hermite quadrature
x, wx = np.polynomial.hermite_e.hermegauss(50)
wx = wx / wx.sum()
slice_dt = 0.3
chol = np.linalg.cholesky(v / slice_dt)
gx, gy = np.meshgrid(x, x, indexing="ij")
field = np.einsum("ij,jab->iab", chol, np.array([gx, gy]))
for occ in ([1, 0], [1, 1], [2, 1]):
    occ = np.array(occ, float)
    phase = np.exp(-1j * slice_dt * np.einsum("i,iab->ab", occ, field))
    average = np.einsum("a,b,ab->", wx, wx, phase)
    assert abs(average - np.exp(-0.5 * slice_dt * occ @ v @ occ)) < 1e-10


# The saddle is stationary and a maximum along real potentials
def saddle_function(u):
    return free_state(u)[3] - 0.5 * u @ np.linalg.solve(v, u)


for direction in np.array([[1.0, 0.0], [0.0, 1.0], [1.0, -1.0]]):
    d = 1e-4 * direction
    up, down = saddle_function(u_h + d), saddle_function(u_h - d)
    assert abs(up - down) / 2e-4 < 1e-7
    assert up + down - 2 * saddle_function(u_h) < 0
assert abs(saddle_function(u_h) - omega_hartree) < 1e-11


def chi0(freq):
    """Density response per flavour at an array of Matsubara frequencies."""
    freq = np.asarray(freq, float)
    out = np.zeros((len(freq), 2, 2), complex)
    for a in range(2):
        for b in range(2):
            pair = c[:, a] * c[:, b]
            if a == b:
                weight = np.where(freq == 0, -beta * f[a] * (1 - f[a]), 0)
            else:
                weight = (f[a] - f[b]) / (1j * freq + e[a] - e[b])
            out += weight[:, None, None] * np.outer(pair, pair)
    return out.real


# Fermion trace for an explicit time-dependent field, as a product over slices
def fermion_trace(path):
    dt = beta / len(path)
    half = expm(-0.5 * dt * (h + np.diag(u_h) - mu * np.eye(2)))
    prod = np.eye(2, dtype=complex)
    for phi in path:
        prod = half @ np.diag(np.exp(-1j * dt * phi)) @ half @ prod
    return np.linalg.det(np.eye(2) + prod)


n_slices, amplitude, shape = 400, 0.003, np.array([1.0, -0.4])
tau = (np.arange(n_slices) + 0.5) * beta / n_slices
trace_zero = fermion_trace(np.zeros((n_slices, 2))).real
omega_one = 2 * np.pi / beta
path = amplitude * np.cos(omega_one * tau)[:, None] * shape
action = -np.log(fermion_trace(path) / trace_zero).real
kernel_numeric = -action / (amplitude**2 * beta / 4)
kernel_formula = shape @ chi0([omega_one])[0] @ shape
assert abs(kernel_numeric / kernel_formula - 1) < 2e-4

# On the shifted contour the trace has its largest modulus at the saddle
rng = np.random.default_rng(1)
largest_ratio = max(abs(fermion_trace(rng.normal(0, s, (40, 2)))) / trace_zero
                    for s in (0.5, 2.0, 8.0) for _ in range(10))
assert largest_ratio < 1

# Matsubara sums, with the inverse-square tail added
n_max = 4000
freqs = 2 * np.pi * np.arange(n_max + 1) / beta
v_chi = v @ chi0(freqs)


def matsubara_sum(values):
    tail = values[-1] * n_max**2 / (n_max + 0.5)
    return values[0] + 2 * np.sum(values[1:]) + 2 * tail


log_det = np.linalg.slogdet(np.eye(2) - v_chi)[1]
gauss_model = matsubara_sum(log_det) / (2 * beta)
first_model = -matsubara_sum(np.trace(v_chi, axis1=1, axis2=2)) / (2 * beta)
self_model = 0.5 * np.diag(v) @ density
exch_model = -0.5 * np.sum(v * rho**2)
assert abs(first_model - self_model - exch_model) < 1e-8
omega_one_loop = gauss_model - self_model
ring_model = gauss_model - first_model


def exact_omega(M):
    """Diagonalization in pseudospin multiplets of the singly occupied flavours."""
    logs = []
    for single in range(M + 1):
        double = np.arange(M - single + 1)
        ways = np.array([lgamma(M + 1) - lgamma(single + 1) - lgamma(d + 1)
                         - lgamma(M - single - d + 1) for d in double])
        for k in range(single // 2 + 1):
            spin = single / 2 - k
            copies = comb(single, k) - (comb(single, k - 1) if k else 0)
            m = np.arange(int(2 * spin) + 1) - spin
            step = np.sqrt(spin * (spin + 1) - m[:-1] * (m[:-1] + 1))
            hop = -t * (np.diag(step, 1) + np.diag(step, -1))
            base = double[:, None] + single / 2
            occ = np.stack([base + m, base - m], axis=-1)
            diag = (bias * m + np.einsum("abi,ij,abj->ab", occ, v, occ) / (2 * M)
                    - occ @ np.diag(v) / (2 * M) - mu * occ.sum(-1))
            ham = hop[None] + diag[:, :, None] * np.eye(len(m))[None]
            levels = np.linalg.eigvalsh(ham)
            logs.append((ways[:, None] + log(copies) - beta * levels).ravel())
    return -logsumexp(np.concatenate(logs)) / beta


def fock_omega_two_flavours():
    """Complete Fock space for M = 2, from the normal-ordered Hamiltonian."""
    lower, sign, one = np.array([[0., 1], [0, 0]]), np.diag([1., -1]), np.eye(2)
    ops = []
    for mode in range(4):
        op = np.eye(1)
        for q in range(4):
            op = np.kron(op, sign if q < mode else lower if q == mode else one)
        ops.append(op)
    ham = np.zeros((16, 16))
    for i in range(2):
        for j in range(2):
            for s in range(2):
                a = ops[2 * s + i]
                ham += (h[i, j] - mu * (i == j)) * a.T @ ops[2 * s + j]
                for r in range(2):
                    b = ops[2 * r + j]
                    ham += 0.5 * v[i, j] / 2 * a.T @ b.T @ b @ a
    return -logsumexp(-beta * np.linalg.eigvalsh(ham)) / beta


flavours = [2, 6, 12, 24, 48]
exact = {M: exact_omega(M) for M in flavours}
assert abs(exact[2] - fock_omega_two_flavours()) < 1e-10
remainder = {M: exact[M] - M * omega_hartree - omega_one_loop for M in flavours}
ratio = remainder[24] / remainder[48]
assert abs(ratio - 2) < 0.2   # next order in 1/M changes the ratio slightly

print("MODEL, energies in t")
print(f"t, bias, mu: {t:.1f} {bias:.1f} {mu:.1f}; beta: {beta:.1f} 1/t")
print(f"v_AA, v_BB, v_AB: {v[0,0]:.1f} {v[1,1]:.1f} {v[0,1]:.1f} t")
print(f"Hartree density per flavour A, B: {density[0]:.5f} {density[1]:.5f}")
print(f"Hartree grand potential per flavour: {omega_hartree:.6f} t")
print(f"Gaussian log term: {gauss_model:.6f} t")
print(f"its first-order part: {first_model:.6f} t")
print(f"self-interaction term: {self_model:.6f} t")
print(f"exchange: {exch_model:.6f} t")
print(f"ring correlation: {ring_model:.6f} t")
print(f"one-loop term Omega_1: {omega_one_loop:.6f} t")
print(f"kernel at omega_1, sliced trace: {kernel_numeric:.6f} 1/t")
print(f"kernel at omega_1, formula: {kernel_formula:.6f} 1/t")
print(f"largest |trace|/saddle on random paths: {largest_ratio:.4f}")
for M in flavours:
    print(f"M={M}: exact {exact[M]:.6f} t, remainder {remainder[M]:.6f} t")
print(f"remainder ratio M=24 to M=48: {ratio:.4f}")

# ---------------- Part B: H3+ ----------------
side = 1.65
hartree_ev = physical_constants["Hartree energy in eV"][0]


def h3_plus(basis, frequency_test):
    atoms = [["H", (0, 0, 0)], ["H", (side, 0, 0)],
             ["H", (side / 2, side * np.sqrt(3) / 2, 0)]]
    mol = gto.M(atom=atoms, unit="Bohr", charge=1, basis=basis, verbose=0)
    overlap = mol.intor("int1e_ovlp")
    core = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    eri = mol.intor("int2e")
    n = len(core)
    eri = eri.reshape(n, n, n, n)
    # Hartree saddle: Coulomb potential only, no exchange
    dm = np.zeros((n, n))
    for cycle in range(500):
        coulomb = np.einsum("pqrs,rs->pq", eri, dm, optimize=True)
        eps, orb = eigh(core + coulomb, overlap)
        new_dm = 2 * np.outer(orb[:, 0], orb[:, 0])
        err = np.max(abs(new_dm - dm))
        if err < 1e-10:
            break
        dm = new_dm if cycle == 0 else 0.5 * (dm + new_dm)
    assert err < 1e-10
    res = {"n": n}
    res["hartree"] = (np.sum(dm * core) + 0.5 * np.sum(dm * coulomb)
                      + mol.energy_nuc())
    res["self"] = 0.5 * np.einsum("pqrs,ps,qr->", eri, dm,
                                  np.linalg.inv(overlap), optimize=True)
    res["exchange"] = -0.25 * np.einsum("pqrs,ps,qr->", eri, dm, dm, optimize=True)
    mo = eri
    for _ in range(4):   # each pass transforms the first index and moves it last
        mo = np.tensordot(mo, orb, axes=(0, 0))
    # Bosonized form: squared frequencies of the coupled pair oscillators
    gap = eps[1:] - eps[0]
    pair_v = mo[0, 1:, 0, 1:]
    root = np.sqrt(gap)
    boson = np.sqrt(np.linalg.eigvalsh(np.diag(gap**2)
                                       + 4 * root[:, None] * pair_v * root))
    res["gap"], res["boson"] = gap[0], boson[0]
    res["gauss"] = 0.5 * np.sum(boson - gap)
    first = np.trace(pair_v)
    assert abs(first - res["self"] - res["exchange"]) < 1e-7
    res["ring"] = res["gauss"] - first
    res["ring2"] = -2 * np.sum(pair_v**2 / (gap[:, None] + gap[None, :]))
    res["total"] = res["hartree"] - res["self"] + res["gauss"]
    if frequency_test:
        # Frequency integrals with chi0 in the complete space of orbital pairs
        nodes, weights = np.polynomial.legendre.leggauss(80)
        scale = 1.5
        omega = scale * (1 + nodes) / (1 - nodes)
        weights = weights * 2 * scale / (1 - nodes)**2 / np.pi
        occ = np.zeros(n)
        occ[0] = 1
        full_v = mo.reshape(n * n, n * n)
        log_int = trace_int = square_int = 0.0
        for w0, wt in zip(omega, weights):
            bubble = (2 * (occ[:, None] - occ[None, :])
                      / (1j * w0 + eps[:, None] - eps[None, :]))
            vc = full_v * bubble.ravel()[None, :]
            log_int += 0.5 * wt * np.linalg.slogdet(np.eye(n * n) - vc)[1]
            trace_int -= 0.5 * wt * np.trace(vc).real
            square_int -= 0.25 * wt * np.sum(vc * vc.T).real
        assert abs(log_int - res["gauss"]) < 1e-7
        assert abs(trace_int - res["self"] - res["exchange"]) < 1e-7
        assert abs(square_int - res["ring2"]) < 1e-7
        res["log_int"] = log_int
    # References in the same basis
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-11
    res["hf"] = mf.kernel()
    core_mo = orb.T @ core @ orb
    one = np.eye(n)
    two_body = mo.transpose(0, 2, 1, 3).reshape(n * n, n * n)
    ham = np.kron(core_mo, one) + np.kron(one, core_mo) + two_body
    res["full"] = (eigh(ham, eigvals_only=True, subset_by_index=[0, 0])[0]
                   + mol.energy_nuc())
    res["determinant"] = res["hartree"] + res["exchange"]
    assert res["full"] < res["hf"] < res["determinant"]
    return res


print(f"H3+, side {side:.2f} bohr, energies in hartree")
for basis, check in (("cc-pvdz", True), ("cc-pvtz", False)):
    r = h3_plus(basis, check)
    print(f"{basis}: {r['n']} basis functions")
    print(f" Hartree saddle energy: {r['hartree']:.6f}")
    print(f" Gaussian term, zero-point sum: {r['gauss']:.6f}")
    if check:
        print(f" Gaussian term, frequency integral: {r['log_int']:.6f}")
    print(f" self-interaction term: {r['self']:.6f}")
    print(f" exchange: {r['exchange']:.6f}")
    print(f" ring correlation: {r['ring']:.6f} = {r['ring']*hartree_ev:.4f} eV")
    print(f" second-order ring: {r['ring2']:.6f}")
    print(f" lowest pair gap, lowest boson: {r['gap']:.5f} {r['boson']:.5f}")
    print(f" Hartree + exchange: {r['determinant']:.6f}")
    print(f" total with ring correlation: {r['total']:.6f}")
    print(f" Hartree-Fock: {r['hf']:.6f}")
    print(f" full diagonalization in basis: {r['full']:.6f}")
    print(f" total minus full diagonalization: {r['total']-r['full']:.6f}")

print("ALL CHECKS PASSED")
```

Running it gives:

```
MODEL, energies in t
t, bias, mu: 1.0 0.6 0.9; beta: 2.0 1/t
v_AA, v_BB, v_AB: 2.0 1.6 0.8 t
Hartree density per flavour A, B: 0.34574 0.55425
Hartree grand potential per flavour: -1.439552 t
Gaussian log term: 0.275538 t
its first-order part: 0.317358 t
self-interaction term: 0.789148 t
exchange: -0.471790 t
ring correlation: -0.041820 t
one-loop term Omega_1: -0.513609 t
kernel at omega_1, sliced trace: -0.100749 1/t
kernel at omega_1, formula: -0.100746 1/t
largest |trace|/saddle on random paths: 0.9982
M=2: exact -3.435754 t, remainder -0.043041 t
M=6: exact -9.165171 t, remainder -0.014251 t
M=12: exact -17.795315 t, remainder -0.007086 t
M=24: exact -35.066382 t, remainder -0.003532 t
M=48: exact -69.613854 t, remainder -0.001763 t
remainder ratio M=24 to M=48: 2.0031
H3+, side 1.65 bohr, energies in hartree
cc-pvdz: 15 basis functions
 Hartree saddle energy: -0.632065
 Gaussian term, zero-point sum: 0.826875
 Gaussian term, frequency integral: 0.826875
 self-interaction term: 1.518295
 exchange: -0.622824
 ring correlation: -0.068595 = -1.8666 eV
 second-order ring: -0.088756
 lowest pair gap, lowest boson: 0.45981 0.55564
 Hartree + exchange: -1.254889
 total with ring correlation: -1.323484
 Hartree-Fock: -1.293764
 full diagonalization in basis: -1.331473
 total minus full diagonalization: 0.007989
cc-pvtz: 42 basis functions
 Hartree saddle energy: -0.636963
 Gaussian term, zero-point sum: 1.478771
 self-interaction term: 2.177332
 exchange: -0.621309
 ring correlation: -0.077252 = -2.1021 eV
 second-order ring: -0.098637
 lowest pair gap, lowest boson: 0.45457 0.53619
 Hartree + exchange: -1.258272
 total with ring correlation: -1.335524
 Hartree-Fock: -1.299627
 full diagonalization in basis: -1.341540
 total minus full diagonalization: 0.006016
ALL CHECKS PASSED
```
